Free-energy error from a neglected heat-capacity change in oxide formation

**Problem**

Hafnium oxide forms by the reaction

Hf(solid) + O₂(gas) → HfO₂(solid).

At T₀ = 298.15 K take the standard reaction enthalpy as H₀ = −1150 kJ/mol and the standard reaction entropy as S₀ = −190 J/mol/K. These are rough, rounded values. The heat capacity of the product minus that of the reactants is c = 10 J/mol/K, taken as constant. All molar quantities refer to the reaction as written, hence to one mole of O₂. The standard pressure is 1 bar, and no phase changes its structure or melts in the temperature range used.

(a) The free energy at T = 1500 K is estimated from the straight line H₀ − TS₀. By how much is it wrong, and in which direction?

(b) Which part of the temperature range causes the error, and how does the error grow with T?

(c) What does the error do to the equilibrium oxygen pressure, and to the temperature at which metal and oxide coexist?

(d) Is a constant 10 J/mol/K reasonable for this reaction, and what else has been left out?

**Solution to (a): the omitted term**

Let H(T), S(T) and G(T) be the standard enthalpy, entropy and free energy of reaction. At constant pressure the heat capacity is the temperature derivative of the enthalpy, so

dH/dT = c.

Heat added reversibly at constant pressure obeys dH = T dS. This holds for each substance, and therefore also for products minus reactants:

dS/dT = c/T.

Integration from T₀ to T with constant c gives

H(T) = H₀ + c(T − T₀),

S(T) = S₀ + c ln(T/T₀).

Insert both into G = H − TS:

G(T) = H₀ + c(T − T₀) − TS₀ − cT ln(T/T₀).

The straight line contains the first and third terms. What it omits is

g(T) = c[(T − T₀) − T ln(T/T₀)],

so that G(T) = H₀ − TS₀ + g(T). Neither H₀ nor S₀ appears in g.

For the numbers given, T − T₀ = 1201.85 K and ln(T/T₀) = 1.61562. The two parts of g are

enthalpy part: 10 × 1201.85 J/mol = 12.018 kJ/mol,

entropy part: −10 × 1500 × 1.61562 J/mol = −24.234 kJ/mol.

Their sum is

g = −12.216 kJ/mol,

or about −12.2 kJ/mol, which is 0.127 eV per O₂ molecule. The free energies are

straight line: −1150 + 1500 × 0.190 = −865 kJ/mol,

with constant c: −865 − 12.2 = −877 kJ/mol.

The straight line is too high by 12.2 kJ/mol, or 1.4 % of the constant-c free energy, and makes the oxide look less stable than it is. With c = −10 J/mol/K the error would have the same size and the opposite sign.

The two corrections must be made together. If the enthalpy alone is corrected, the estimate rises by 12.0 kJ/mol, although it was already too high. Its error then becomes 24.2 kJ/mol, about twice that of the uncorrected line. This near doubling belongs to the chosen temperature. The entropy part is twice the enthalpy part in size when

T ln(T/T₀) = 2(T − T₀),

and a numerical root search places this at 1467 K, close to 1500 K.

**Solution to (b): where the error arises**

Let the heat-capacity change now depend on temperature, c = c(t), where t runs from T₀ to T. The changes in H and S are the integrals of c(t) and c(t)/t. Therefore

g(T) = ∫ c(t) dt − T ∫ [c(t)/t] dt

= −∫ c(t) (T/t − 1) dt,

with all integrals from T₀ to T. The weight T/t − 1 is positive below T, falls as t rises, and vanishes at t = T. A heat-capacity difference near room temperature thus counts more than an equal one near the final temperature. The reason is that heat taken up at a low temperature brings more entropy, and this entropy is then multiplied by the full T.

For constant c, the part of |g| that arises between T₀ and an intermediate temperature t is

c[T ln(t/T₀) − (t − T₀)].

Setting this equal to |g|/2 and solving numerically gives t = 519 K. About half of the error at 1500 K comes from the first 221 K of a range 1202 K wide. This figure holds for constant c. For the oscillator model of part (d) with θ = 600 K, where c is small near room temperature and roughly level above 500 K, the half point moves up to about 560 K.

The integral also gives bounds. Write the weight as (T − t)/t. Between T₀ and T, the factor 1/t lies between 1/T and 1/T₀, and

∫ (T − t) dt = (T − T₀)²/2.

For constant positive c it follows that

c(T − T₀)²/(2T) < |g| < c(T − T₀)²/(2T₀).

At 1500 K the bounds are 4.8 and 24.2 kJ/mol, and the value 12.2 kJ/mol lies between them.

Two limits show how the error grows. When T is close to T₀, the bounds approach each other and

g ≈ −c(T − T₀)²/(2T₀).

The error starts quadratically because the straight line is the tangent to G(T) at T₀: both have the value H₀ − T₀S₀ and the slope −S₀ there. At 1500 K this leading term equals the upper bound and is about twice too large, so it is no longer a useful approximation.

For the other limit, take T outside the bracket:

g = −cT[ln(T/T₀) − 1 + T₀/T].

When T is much larger than T₀, the last term in the bracket is small, and the error grows as T times a slowly rising logarithm. At 1500 K, T₀/T is still about 0.2 beside ln(T/T₀) − 1 ≈ 0.6, so this limit has not been reached either. The full expression is short enough to use directly.

**Solution to (c): pressure and temperature**

Treat oxygen as an ideal gas, and both solids as pure, with chemical potentials that do not depend on pressure. Let p be the oxygen pressure divided by 1 bar. Equilibrium requires

μ°(HfO₂) = μ°(Hf) + μ°(O₂) + RT ln p.

Since G = μ°(HfO₂) − μ°(Hf) − μ°(O₂),

RT ln p = G.

At 1500 K, RT = 12.472 kJ/mol. Dividing each free energy by RT, and then by ln 10, gives

with constant c: log₁₀ p = −30.55,

straight line: log₁₀ p = −30.12.

The ratio of the two pressures depends only on the difference between the free energies:

p(line)/p(constant c) = exp(−g/RT) = exp(12.216/12.472) = 2.66.

A free-energy error of 1.4 % thus becomes a factor of 2.7 in pressure, because the error is almost as large as RT. Pressures near 10⁻³⁰ bar are far too small to be read on a gauge. Here p expresses the chemical potential of oxygen, which remains well defined even when hardly any free O₂ is present. It is the partial pressure of O₂ molecules only: at this chemical potential and temperature, atomic oxygen has a partial pressure near 10⁻²¹ bar, about ten orders of magnitude higher.

Now hold p fixed at the value that the constant-c free energy gives at T = 1500 K. The straight line predicts coexistence at another temperature T′, where

H₀ − T′S₀ = RT′ ln p.

Solving for T′ gives

T′ = H₀/(S₀ + R ln p).

The fixed pressure obeys R ln p = (H₀ − TS₀ + g)/T = H₀/T − S₀ + g/T. Adding S₀ leaves

S₀ + R ln p = (H₀ + g)/T,

and therefore

T′ = T H₀/(H₀ + g) = 1500 K × 1150/1162.2 = 1484 K.

The straight line places coexistence 16 K too low. The direction agrees with (a): at fixed oxygen pressure the oxide decomposes on heating, and an oxide judged less stable decomposes sooner.

Whether the correction is worth making depends on the other data. An error δS in S₀ changes G by −T δS. An entropy error of 12216/1500 = 8.1 J/mol/K, about 4 % of S₀, therefore does as much harm as neglecting c. So does an error of 12.2 kJ/mol in H₀, about 1 % of its value. If the room-temperature data are no better than this, including c does not make the result reliable.

**Solution to (d): the size of c**

A simple model shows why c is of this order. Gaseous O₂ has a constant-pressure heat capacity made of 3R/2 from translation, R from rotation, R from expansion against the pressure, and R E(θᵥ/T) from its vibration. Here

E(x) = x²eˣ/(eˣ − 1)²

is the Einstein function, which tends to 1 for small x. In the oxide the two oxygen atoms have six vibrational modes, all given one characteristic temperature θ. The three modes of the hafnium atom are taken to be the same in metal and oxide, so they cancel. Then

c(T) = 6R E(θ/T) − 7R/2 − R E(θᵥ/T).

When all modes are classical, every E is 1 and

c = (6 − 7/2 − 1)R = 3R/2 = 12.5 J/mol/K.

With the rough values θ = 600 K and θᵥ = 2300 K, the model gives 6.7 J/mol/K at 298.15 K, 13.4 at 500 K, 13.9 at 1000 K and 13.3 at 1500 K. To see why c exceeds its classical limit, subtract 3R/2:

c − 3R/2 = R[1 − E(θᵥ/T)] − 6R[1 − E(θ/T)].

The first term is what the O₂ vibration still lacks, and the second is what the oxide modes lack. Near room temperature the second is larger. At 500 K and above, in the values listed, the first is larger.

The table gives g for several cases. For the oscillator model, the weighted integral of part (b) was evaluated numerically.

| Heat-capacity change | T (K) | g (kJ/mol) |
|---|---:|---:|
| constant, 10 J/mol/K | 600 | −1.2 |
| constant, 10 J/mol/K | 1000 | −5.1 |
| constant, 10 J/mol/K | 1500 | −12.2 |
| constant, 3R/2 | 1500 | −15.2 |
| oscillators, θ = 500 K | 1500 | −17.2 |
| oscillators, θ = 600 K | 1500 | −15.1 |
| oscillators, θ = 700 K | 1500 | −12.9 |

The model supports the order of magnitude of c, but not its constancy. For θ = 600 K it makes the omitted term about 3 kJ/mol larger in size than the constant 10 J/mol/K does. Stiffer oxide modes reduce it, because they are less excited at the low temperatures that carry the most weight.

Three smaller contributions can be sized with the same integral. First, the hafnium modes need not be equal in the two solids. Characteristic temperatures of 200 K in the metal and 300 K in the oxide add 3R[E(300 K/T) − E(200 K/T)] to c, which shifts g by +0.5 kJ/mol.

Second, the conduction electrons of the metal have a heat capacity γT, with γ roughly 2.5 mJ/mol/K². The metal is a reactant, so this adds −γT to c. For any contribution aT to c, the factor t cancels in the integral:

−∫ at(T/t − 1) dt = −a∫ (T − t) dt = −a(T − T₀)²/2.

With a = −γ the shift is +1.8 kJ/mol.

Third, the oscillator formula gives heat capacities of solids at constant volume. For a solid with volume expansivity α, bulk modulus B and molar volume V,

C_p − C_V = T(∂S/∂V)_T (∂V/∂T)_p = T(∂p/∂T)_V αV = α²BVT.

The second equality uses the Maxwell relation (∂S/∂V)_T = (∂p/∂T)_V, and the third uses (∂p/∂T)_V = αB. Take α = 20 × 10⁻⁶ K⁻¹ for both solids, B = 200 GPa and V = 21 cm³/mol for the oxide, and B = 110 GPa and V = 13 cm³/mol for the metal. All are rough values, held constant. Oxide minus metal gives a = 1.1 mJ/mol/K² and a shift of −0.8 kJ/mol. Since α enters squared, this figure is sensitive to it: 25 and 18 × 10⁻⁶ K⁻¹ for oxide and metal give −1.6 kJ/mol, while 17 and 22 × 10⁻⁶ K⁻¹ give −0.4 kJ/mol.

Added to the result for θ = 600 K, the three shifts give g ≈ −13.6 kJ/mol. The spread with θ in the table is larger than the difference between this value and −12.2 kJ/mol, so the estimate "about 12 kJ/mol" is sound to within a few kJ/mol for this model with θ between 500 and 700 K; with the three shifts included, θ = 800 K would give about −9 kJ/mol (−10.5 without them). The model does less well for each solid alone. At 1500 K it gives C_p ≈ 30 J/mol/K for the metal and 77 for the oxide, against measured values of roughly 35 and 85. These shortfalls shift g by roughly +2 and −3 kJ/mol, as much as or more than the terms sized above, and cancel only in part.

**The real material**

Hafnium oxide is used as a high-permittivity gate insulator. The temperature of 1500 K is higher than usual in transistor processing, and the calculation describes bulk phases, without the interface and strain energies of a thin film. Both solids keep their room-temperature crystal structures to well above 1500 K, so no transition term is needed. For another oxide it may be. If the product absorbs heat h in a transition at T₁ < T, its enthalpy gains h and its entropy gains h/T₁. The reaction free energy then changes by h(1 − T/T₁), which is negative. For a reactant the sign is reversed.

The assumption of pure metal fails for hafnium, which dissolves a large amount of oxygen, roughly x = 0.25 atoms per metal atom. Suppose that N metal atoms provide N interstitial sites, on which n = xN oxygen atoms sit without interacting. The number of arrangements is N!/[n!(N − n)!]. One more metal atom, with n fixed, multiplies it by

(N + 1)/(N + 1 − n) ≈ 1/(1 − x).

The configurational entropy rises by the gas constant times the logarithm of this factor, per mole of metal, so the chemical potential of hafnium changes by RT ln(1 − x). Since hafnium is a reactant, the equilibrium condition becomes

RT ln p = G − RT ln(1 − x).

At 1500 K the added term is +3.6 kJ/mol, which raises the coexistence pressure by a factor 1/(1 − x) = 1.33. It changes neither the standard free energy G nor the omitted term g. Interactions between the dissolved atoms can alter its size considerably. A repulsion energy Wx² per mole of metal lowers the chemical potential of hafnium at a given x by a further Wx². With x held at 0.25, W = 50 kJ/mol would raise the added term to 6.7 kJ/mol and the factor to 1.7. If instead the energy of an isolated dissolved atom is held fixed, the same repulsion lowers the solubility to x ≈ 0.11, the added term to 2.1 kJ/mol and the factor to 1.2. The value 1.33 is that of the non-interacting model only. The oxide has been kept stoichiometric throughout; oxygen vacancies in an oxide in contact with the metal are not included.
